\section*{Generalized mode following: local convergence to saddle points of chosen index, part 2}

Mean-field excited states are sought as stationary points $x^*$ of the energy $E(x)$, where $x$ denotes non-redundant rotations of real orbitals. Units are rad for $x$, hartree ($E_h$) for $E$ and $\mathrm{rad}^2/E_h$ for time $t$. The gradient is $g$; the Hessian $H$ has eigenvalues $\lambda_1\le\dots\le\lambda_d$ and orthonormal eigenvectors $v_i$. The index $m$ of a stationary point is its number of negative $\lambda_i$. Generalized mode following targets index $n$ by the flow
\begin{equation}
\dot x=F_n=-R_n\,g,\qquad R_n=I-2P_n,\qquad P_n=\sum_{i=1}^n v_iv_i^T .
\label{eq:flow}
\end{equation}
Here $c_i=v_i^Tg$, $|H|=\sum_i|\lambda_i|v_iv_i^T$, $\gamma=\lambda_{n+1}-\lambda_n$, $W=\tfrac12|g|^2$, $\Pi$ projects on the tangent space, and $s_i=-1$ for $i\le n$, $+1$ for $i>n$. Wherever $F_n$ is defined,
\begin{equation}
\dot W=-g^THR_n\,g=-\sum_is_i\lambda_ic_i^2 .
\label{eq:lyap}
\end{equation}
At a stationary point with $\gamma>0$ the Jacobian $J$ of $F_n$ is
\begin{equation}
J^*=-R_nH=-\sum_is_i\lambda_i\,v_iv_i^T .
\label{eq:rates}
\end{equation}

\paragraph{Theorem.} Let $g(x^*)=0$, and on the ball $B_r$ of geodesic radius $r$ about $x^*$ let $H$ have index $n$ with $\mu\le|\lambda_i|\le L$, $\mu>0$. Every start at distance $d_0<r\mu/(\mu+L)$ stays in $B_r$ and converges to $x^*$, with
\begin{equation}
|g(t)|\le|g_0|e^{-\mu t},\qquad \operatorname{dist}(x(t),x^*)\le\frac{|g(t)|}{\mu},\qquad |E(t)-E^*|\le\frac{|g(t)|^2}{2\mu}.
\label{eq:thm}
\end{equation}

At a nondegenerate index-$n$ point, with $\mu_*$ and $L_*$ the smallest and largest $|\lambda_i|$, the iteration $x_{k+1}=\exp_{x_k}(\alpha F_n(x_k))$ multiplies a small displacement $\xi$ along $v_i$ by $1-\alpha|\lambda_i|$ to first order. It converges locally for $0<\alpha<\alpha_c=2/L_*$, fastest at $\alpha_{\rm opt}=2/(\mu_*+L_*)$ with factor $\rho_{\rm opt}=(L_*-\mu_*)/(L_*+\mu_*)$ per step. A smooth symmetric positive definite preconditioner $M$ gives $\dot x=MF_n$.

The example treats two electrons of opposite spin in unrestricted Hartree--Fock theory (UHF), with unit orbital vectors $a,b$ in $K$ orthonormal functions, $d=2(K-1)$ and $E=a^Tha+b^Thb+\sum_{pqrs}(pq|rs)\,a_pa_qb_rb_s+V_{nn}$. With $f^a_{pq}=h_{pq}+\sum_{rs}(pq|rs)b_rb_s$ and $\varepsilon_a=a^Tf^aa$, likewise for $b$, on the tangent space
\begin{equation}
H_{aa}=2(f^a-\varepsilon_a),\qquad (H_{ab})_{pq}=4\sum_{rs}(pr|qs)\,a_rb_s .
\label{eq:Hblocks}
\end{equation}
A step $u$ tangent at $a$, with $\kappa=ua^T-au^T$, is
\begin{equation}
\exp_a(u)=e^{\kappa}a=a\cos|u|+\frac{u}{|u|}\sin|u| ,
\label{eq:exp}
\end{equation}
Distances are geodesic angles, added in quadrature over the two spins.

\subsection{Error in the eigenvectors}

In practice the $n$ modes come from an incompletely converged Davidson or Lanczos iteration or from an approximate Hessian. Let $Q(x)$ be a smooth orthogonal projector of rank $n$ used in place of $P=P_n$. The reflection $I-2Q$ is still invertible, so the fixed points are unchanged and the error affects only stability and rate. At the target, using $H=(I-2P)|H|$,
\begin{equation}
J^*=-(I-2Q)H=-U|H|,\qquad U=(I-2Q)(I-2P).
\end{equation}
With $A=I-2Q$ and $B=I-2P$, $A^2=B^2=I$ gives $(A-B)^2=2I-AB-BA$, and $A-B=2(P-Q)$, so
\begin{equation}
\tfrac12(U+U^T)=I-2(P-Q)^2 .
\label{eq:symU}
\end{equation}
Let $V_n$ and $Y$ be orthonormal bases of the two subspaces. The singular value decomposition of $V_n^TY$ yields orthonormal sets $p_k$ and $q_k$ with $p_k^Tq_l=\cos\theta_k\,\delta_{kl}$, which defines the principal angles $\theta_k\in[0,90^\circ]$, and $P=\sum p_kp_k^T$, $Q=\sum q_kq_k^T$. The planes spanned by $p_k,q_k$ are mutually orthogonal. In one plane, with $q=p\cos\theta+p_\perp\sin\theta$,
\begin{equation}
P-Q=\begin{pmatrix}\sin^2\theta&-\sin\theta\cos\theta\\-\sin\theta\cos\theta&-\sin^2\theta\end{pmatrix},\qquad(P-Q)^2=\sin^2\theta\;I_2 ,
\end{equation}
and $P-Q=0$ on the complement of all planes. The eigenvalues of \eqref{eq:symU} are $1$ and $\cos2\theta_k$, the lowest being $\cos2\theta_{\max}$.

The matrix $U|H|$ is similar to $N=|H|^{1/2}U|H|^{1/2}$. For $Nz=\eta z$ with $|z|=1$ and $y=|H|^{1/2}z$, $\eta=y^\dagger Uy$. The antisymmetric part of a real matrix contributes an imaginary number, and $U$ is orthogonal, so
\begin{equation}
\operatorname{Re}\eta\ge\cos2\theta_{\max}\,|y|^2,\qquad|\eta|\le|y|^2,\qquad\mu_*\le|y|^2\le L_* .
\end{equation}
For $\theta_{\max}<45^\circ$ all rates $-\operatorname{Re}\eta$ are at most $-\mu_*\cos2\theta_{\max}<0$, whatever the ratio $L_*/\mu_*$. The form $\tfrac12\xi^T|H|\xi$ is a local Lyapunov function, its derivative being $-\xi^T|H|U|H|\xi+O(|\xi|^3)\le-\cos2\theta_{\max}\,\bigl||H|\xi\bigr|^2+O(|\xi|^3)$. For finite steps, $|1-\alpha\eta|^2=1-2\alpha\operatorname{Re}\eta+\alpha^2|\eta|^2<1$ requires $\alpha|\eta|^2<2\operatorname{Re}\eta$. Since $\operatorname{Re}\eta\ge|\eta|\cos2\theta_{\max}$ and $|\eta|\le L_*$, it suffices that
\begin{equation}
\alpha<\frac{2\cos2\theta_{\max}}{L_*}.
\label{eq:alphaQ}
\end{equation}
The loss in rate and step is of second order in the angle.

The limit of $45^\circ$ cannot be raised. Rotate one negative mode, with eigenvalue $-\beta_1$, toward one positive mode, with eigenvalue $\beta_2$. In that plane
\begin{equation}
(I-2Q)H=\begin{pmatrix}-\cos2\theta&-\sin2\theta\\-\sin2\theta&\cos2\theta\end{pmatrix}\begin{pmatrix}-\beta_1&0\\0&\beta_2\end{pmatrix}=\begin{pmatrix}\beta_1\cos2\theta&-\beta_2\sin2\theta\\ \beta_1\sin2\theta&\beta_2\cos2\theta\end{pmatrix},
\end{equation}
with determinant $\beta_1\beta_2>0$ and trace $(\beta_1+\beta_2)\cos2\theta$. Both eigenvalues have positive real part exactly when the trace is positive. At $45^\circ$ they are $\pm i\sqrt{\beta_1\beta_2}$, and just beyond it the flow spirals outward. For general $Q$ the condition is sufficient only.

These results hold for $M=I$. They do not carry over when inexact modes and a preconditioner are combined, for the Jacobian is then $-MU|H|$. In the same plane, with $\beta_2>\beta_1$ and $M$ given by $m_{11},m_{22},m_{12}$, the matrix $MU|H|$ has positive determinant and trace $(m_{11}\beta_1+m_{22}\beta_2)\cos2\theta-m_{12}(\beta_2-\beta_1)\sin2\theta$. The positive definite choice $m_{11}=\beta_2/\beta_1$, $m_{22}=1$, $m_{12}=\tau\sqrt{\beta_2/\beta_1}$ with $0<\tau<1$ makes the trace negative once $\tan2\theta>2\sqrt{\beta_1\beta_2}/[\tau(\beta_2-\beta_1)]$. This threshold angle tends to zero as $\beta_2/\beta_1$ grows; for $\beta_1=0.5036$, $\beta_2=1.2789$ and $\tau=0.9$ it is $33^\circ$.

The angle is bounded by the eigensolver's residual. For approximate pairs $(\vartheta_i,y_i)$ with residuals $\varrho_i=Hy_i-\vartheta_iy_i$ and $j>n$, $v_j^T\varrho_i=(\lambda_j-\vartheta_i)\,v_j^Ty_i$. With $\delta=\lambda_{n+1}-\max_i\vartheta_i>0$, and because $(I-P)q_k=p_{k\perp}\sin\theta_k$ makes $\sin\theta_{\max}$ the norm of $(I-P)Y$,
\begin{equation}
\sin\theta_{\max}\le\|(I-P)Y\|_F\le\frac{\bigl(\sum_i|\varrho_i|^2\bigr)^{1/2}}{\delta}.
\label{eq:res}
\end{equation}
A total residual below $\delta/\sqrt2$ guarantees stability of the flow without a preconditioner. The bound needs a lower estimate of $\lambda_{n+1}$. An extra mode carried in the eigensolver gives a Ritz value that lies at or above $\lambda_{n+1}$, so it estimates $\delta$ from above and is reliable only once that mode is converged.

\subsection{Algorithm and conditions of failure}

One iteration evaluates $g$ at the current orbitals; obtains the $n+1$ lowest Hessian modes, starting from the previous ones and using products $Hv$, analytic or from $\Pi[g(\exp_x hv)-g(\exp_x(-hv))]/2h$ with error $O(h^2)$; forms $F=-g+2\sum_{i\le n}y_i(y_i^Tg)$; applies $M$ and the step length; and rotates the orbitals by $e^\kappa$. At convergence $\lambda_n<0<\lambda_{n+1}$ must be confirmed with converged eigenpairs. A variant that uses another rule where $\lambda_n\ge0$ coincides with \eqref{eq:flow} near the target, so the theorem applies to it unchanged.

The result is local, and it fails or falls silent in four ways.

If $\lambda_n$ or $\lambda_{n+1}$ vanishes at the target, as when a solution breaks a continuous symmetry or sits at a bifurcation, then $\mu=0$ and the theorem guarantees neither a basin nor a rate. At a bifurcation the convergence can become slower than exponential. A broken continuous symmetry is milder: the equivalent solutions form a continuous family, and $g$ has no component along the symmetry directions. If these supply the only zero modes and $\gamma>0$, the flow still approaches the family exponentially near it, at rates set by the nonzero curvatures, but which member it reaches depends on the start.

If $\lambda_n=\lambda_{n+1}$ somewhere on the path, $P_n$ is undefined there. When the two modes exchange order, $R_n$ jumps by $2(v_nv_n^T-v_{n+1}v_{n+1}^T)$ and $F_n$ by a vector of length $2(c_n^2+c_{n+1}^2)^{1/2}$.

Outside the index-$n$ region $W$ need not be monotone, so neither convergence from a distant start nor the choice among several index-$n$ points follows from the proof. The index itself can depend on the variational space (restricted or unrestricted, real or complex orbitals) and is not the number of states of lower energy.

Finally, symmetry can hold the flow at a point of the wrong index. Let $O$ be an orthogonal map of the manifold with $E(Ox)=E(x)$. The chain rule gives $g(Ox)=Og(x)$ and $H(Ox)=OH(x)O^T$, hence $P_n(Ox)=OP_nO^T$ where $\gamma>0$, and $F_n(Ox)=OF_n(x)$. If $x(t)$ is a solution so is $Ox(t)$, and uniqueness makes them equal when $Ox_0=x_0$. A symmetric start stays symmetric and never acquires a component along an unstable mode that breaks the symmetry.

\subsection{Worked example: stretched H$_2$}

Take H$_2$ at a bond length of $2.0$ \AA{} in real UHF with the 6-31G basis, orthonormalized by L\"owdin's method, so $K=4$, $d=6$ and $V_{nn}=0.264589\,E_h$. Five stationary points were located by Newton's method with \eqref{eq:Hblocks} and \eqref{eq:exp}, from guesses of gerade, ungerade or atom-localized form. Energies are in $E_h$, eigenvalues in $E_h/\mathrm{rad}^2$.

\begin{center}
\begin{tabular}{lrrrrrc}
state & $E$ & $\lambda_1$ & $\lambda_2$ & $\lambda_3$ & $\lambda_6$ & $m$\\
ground & $-1.000935$ & $0.6387$ & $0.7602$ & $1.9705$ & $2.7530$ & 0\\
$\sigma_g^2$ & $-0.916271$ & $-0.4811$ & $0.8438$ & $1.7488$ & $2.4128$ & 1\\
$\sigma_g\sigma_u$ & $-0.808538$ & $-0.7255$ & $0.6396$ & $1.6837$ & $2.3666$ & 1\\
$\sigma_u^2$ & $-0.687367$ & $-0.9592$ & $0.3416$ & $1.5054$ & $2.2611$ & 1\\
ionic & $-0.629973$ & $-0.7400$ & $-0.5036$ & $1.2789$ & $2.5354$ & 2
\end{tabular}
\end{center}

The ground solution has one electron near each atom. Three solutions of different energy share index 1. The doubly excited $\sigma_u^2$ determinant has one negative eigenvalue, and a two-orbital model gives this count in the limit of separated atoms. With only $\sigma_g,\sigma_u$, \eqref{eq:Hblocks} gives $H_{aa}=H_{bb}=2\Delta$, $\Delta=h_{gg}+(gg|uu)-h_{uu}-(uu|uu)$, and $H_{ab}=4K_{gu}$, $K_{gu}=(gu|gu)$, so the eigenvalues are $2\Delta\mp4K_{gu}$. For separated atoms $A,B$ with $\sigma_{g,u}=(A\pm B)/\sqrt2$, $h_{gg}-h_{uu}=2h_{AB}\to0$, both Coulomb integrals tend to $\tfrac12[(AA|AA)+(AA|BB)]$, and $K_{gu}\to\tfrac12[(AA|AA)-(AA|BB)]>0$. Then $\Delta\to0$ and one eigenvalue is positive. At finite distance this requires $4K_{gu}>-2\Delta$; the model is not evaluated at $2.0$ \AA, where the count rests on the table. The mode of the positive eigenvalue $2\Delta+4K_{gu}$ rotates $a$ and $b$ in the same sense, which moves both electrons toward one atom.

\paragraph{Rates.} For $n=2$, \eqref{eq:rates} gives at the ionic point $-0.7400$, $-0.5036$, $-1.2789$, $-1.4559$, $-1.4717$, $-2.5354\,E_h/\mathrm{rad}^2$, all negative. At $\sigma_u^2$ it gives one positive rate, $+0.3416$, and at the ground solution two, $+0.6387$ and $+0.7602$. At a randomly chosen point $0.1$ rad from the ionic solution, a central-difference Jacobian (step $10^{-6}$ rad) has $\max|J-J^T|=0.0205\,E_h/\mathrm{rad}^2$ for $n=2$, the largest entry in one arbitrary frame, against $1.1\times10^{-10}$ for $n=0$. The field $F_2$ is therefore not a gradient.

\paragraph{Basin.} On the ball $r=0.05$ rad, 1000 random points, half on its surface, all have index 2 and give $\mu=0.4505$, $L=2.5676\,E_h/\mathrm{rad}^2$. Sampling can only overestimate $\mu$ and underestimate $L$, so these are estimates and not rigorous bounds. With them the radius in the theorem is $0.05\times0.4505/3.0181=0.0075$ rad; optimizing the eigenvalues over the surface of the ball gives $\mu=0.4451$, $L=2.5689\,E_h/\mathrm{rad}^2$ and a radius of $0.0074$ rad. The sampled values are used below. The flow was integrated by the eighth-order Dormand--Prince method with relative tolerance $10^{-11}$; for one of the starts below, tightening it to $10^{-13}$ changes $|g(t)|$ by at most $5.4\times10^{-12}\,E_h/\mathrm{rad}$ at the sampled times. Eight random starts at $d_0=0.00672$ rad, nine tenths of the radius, have $d_0+|g_0|/\mu\le0.0327$ rad, below $r$, and all converge to the target. For $t\ge0.5\ \mathrm{rad}^2/E_h$ the ratio of $|g(t)|$ to the bound $|g_0|e^{-\mu t}$ is at most $0.722$ at the sampled times. From $10^{-4}$ rad with equal weight on all modes, the displacement at $t=3\ \mathrm{rad}^2/E_h$ differs from $e^{-|H|t}\xi_0$ by $2.1\times10^{-5}$ relative to its own length, the size expected of a correction of relative order $|\xi_0|$.

\paragraph{Steps.} With $\mu_*=0.5036$ and $L_*=2.5354$,
\begin{align}
\alpha_c&=2/2.5354=0.7888\ \mathrm{rad}^2/E_h,\\
\alpha_{\rm opt}&=2/3.0390=0.6581\ \mathrm{rad}^2/E_h,\\
\rho_{\rm opt}&=2.0318/3.0390=0.6686 .
\end{align}
Iterating at $\alpha_{\rm opt}$ from $10^{-3}$ rad, the distances after 10 and 25 steps give $(d_{25}/d_{10})^{1/15}=0.6685$. At $0.95\,\alpha_c$ the stiff multiplier is $1-1.9=-0.9$, and 300 steps from $10^{-4}$ rad end at $1.9\times10^{-15}$ rad; the linear estimate $10^{-4}\times0.9^{300}\approx2\times10^{-18}$ rad is below double-precision resolution. At $1.05\,\alpha_c$ the multiplier is $-1.1$ and the distance reaches $0.308$ rad within 200 steps.

\paragraph{Inexact modes.} Rotating $v_2$ toward $v_3$ and locating the zero of the largest rate of the finite-difference Jacobian by Brent's method gives $45.0000^\circ$, where the rates in that plane are $\pm i\sqrt{0.5036\times1.2789}=\pm0.80\,i\ E_h/\mathrm{rad}^2$. A sample of 2000 random rank-2 projectors was made by adding a Gaussian admixture of the positive modes with random amplitude, half paired with the ionic Hessian and half with eigenvalue magnitudes spread logarithmically from $10^{-2}$ to $10\ E_h/\mathrm{rad}^2$. All 920 with $\theta_{\max}<45^\circ$ are stable. Of the 1080 above $45^\circ$, 987 are unstable and 93 stable, so the condition is not necessary. If both $\vartheta_i$ are negative, $\delta>1.2789$, and \eqref{eq:res} tolerates a residual of $1.2789/\sqrt2=0.90\,E_h/\mathrm{rad}^2$. Dropping $H_{ab}$, which leaves only Fock-matrix information, tilts the subspace by $3.118^\circ$. The small angle depends on this target. Here $a=b$, so without $H_{ab}$ the two spin blocks are equal and every eigenvalue is doubly degenerate; $n=2$ takes the whole lowest pair, and the part of $H_{ab}$ that splits the pair leaves its span unchanged. At $\sigma_u^2$ with $n=1$ the same approximation has equal lowest eigenvalues and gives no unique projector. For the ionic target, $\cos(2\times3.118^\circ)=0.994$, \eqref{eq:alphaQ} allows $\alpha<0.784\ \mathrm{rad}^2/E_h$, and 300 steps with $\alpha=0.3\ \mathrm{rad}^2/E_h$ from $0.02$ rad end at $2.3\times10^{-16}$ rad.

\paragraph{One start, three targets.} From a random displacement of $10^{-3}$ rad away from $\sigma_u^2$, the flows with $n=0,1,2$ end at $-1.000935$, $-0.687367$ and $-0.629973\,E_h$: the ground solution, $\sigma_u^2$ again, and the ionic solution or its mirror image. The first and third outcomes are observations for this start and lie outside the theorem. On the $n=2$ path $|g|$ starts at $0.00091$ and reaches a maximum of $0.1036\,E_h/\mathrm{rad}$, $\lambda_2$ turns negative at $t=19.1\ \mathrm{rad}^2/E_h$, and afterwards the index stays 2 and $|g|$ falls. Equation \eqref{eq:lyap} accounts for this, since its only positive term is $\lambda_2c_2^2$ while $\lambda_2>0$. The linear growth factor up to the crossing is $e^{0.3416\times19.1}\approx7\times10^2$, enough to raise the initial component to tenths of a radian. The gap $\lambda_3-\lambda_2$ never falls below $1.1637\,E_h/\mathrm{rad}^2$, which matches $1.5054-0.3416$ at $\sigma_u^2$ to rounding, so the field is smooth along the whole path.

The iteration with $\alpha=0.3\ \mathrm{rad}^2/E_h$ reaches $|g|<10^{-8}\,E_h/\mathrm{rad}$ in 174 steps. The escape takes about $19.1/0.3\approx64$ steps. The final multiplier is $1-0.3\times0.5036=0.849$, and $\ln(0.1036/10^{-8})/(-\ln0.849)=16.2/0.164\approx99$ steps follow at that rate. The sum, 163, falls 11 short. About 3 steps come from the escape, where the discrete multiplier $1+0.3\times0.3416=1.1025$ grows more slowly than the flow and $0.3416\times19.1/\ln1.1025\approx67$ steps replace 64. The likely cause of the rest, a conjecture here, is the slow passage where $|\lambda_2|$ is still small. At this threshold \eqref{eq:thm} with the sampled $\mu$ bounds the orbital error by $10^{-8}/0.4505=2.2\times10^{-8}$ rad.

A start displaced by $10^{-3}$ rad within the ungerade space, which is fixed by $O$ equal to minus the inversion acting on both orbitals, returns under $n=2$ to within $3.7\times10^{-13}$ rad of $\sigma_u^2$ at $t=20\ \mathrm{rad}^2/E_h$, a point of index 1. This residue divided by $e^{0.3416\times20}\approx930$ is $4\times10^{-16}$ rad, which suggests, as a conjecture, round-off amplified along $v_2$. At this distance $|g|$ is at most about $2.2611\times3.7\times10^{-13}\approx8\times10^{-13}\,E_h/\mathrm{rad}$, so a run stopped at $|g|<10^{-8}\,E_h/\mathrm{rad}$ reports convergence at the wrong point; the final index count exposes it.

\paragraph{The target state.} Relative to the broken-symmetry ground solution,
\begin{equation}
\Delta E_{\rm ionic}=-0.629973+1.000935=0.370962\,E_h=10.09\ \mathrm{eV},
\end{equation}
and $\Delta E_{\sigma_u^2}=0.313568\,E_h=8.53$ eV, so the ionic solution lies $0.057394\,E_h$ above $\sigma_u^2$ and the flow climbs to reach it. Its dipole moment is $3.598\,e\,a_0=9.15$ D. Complete transfer of one electron would give $e$ times the bond length, which is $1/V_{nn}=3.779\,a_0$, so the ratio is $3.5983\times0.264589=0.952$. These are properties of single determinants in a four-function basis, and they are far from converged in the basis. In aug-cc-pVTZ the indices stay 1 and 2, but $\Delta E_{\rm ionic}$ falls to $9.02$ eV, $\Delta E_{\sigma_u^2}$ to $8.32$ eV and the dipole to $2.73\,e\,a_0$, a ratio of $0.72$. At the ionic point $\lambda_3$ falls from $1.28$ to $0.22\,E_h/\mathrm{rad}^2$, which lowers the tolerated residual from $0.90$ to $0.15\,E_h/\mathrm{rad}^2$. An exact nondegenerate state of H$_2$ has definite parity and no dipole, so the two mirror-image ionic solutions break a symmetry that the exact states keep, and the energies are not predictions of measured excitation energies.

Numerical values quoted here were computed with a short program.
